Photovoltages above the band gap in a uniform ferroelectric slab

**1. One carrier type and no dark conduction**

Take a slab in which each absorbed photon frees one carrier, and let the crystal's lack of inversion symmetry give that carrier a preferred direction. On average the event displaces one unit of charge by a length l along +x. If the carriers are electrons, they move towards −x, but the displacement of charge, counted as a positive current would be, is still +l. This l is a net average over excitation, loss of excess energy and capture.

If no current can leave the slab, charge collects at its ends and a field builds up against the displacement. During its lifetime τ a carrier of mobility μ drifts in a field E, which moves charge by μτE. The charging stops when the two displacements cancel:

l + μτE = 0, so E = −l/(μτ).

The number of photons has dropped out: more light pumps more charge, but it also supplies more carriers to drift back.

For l = 0.05 nm = 5 × 10⁻⁹ cm, μ = 0.1 cm²/Vs and τ = 2 × 10⁻¹² s, the product μτ is 2 × 10⁻¹³ cm²/V. The field has magnitude

|E| = (5 × 10⁻⁹ cm)/(2 × 10⁻¹³ cm²/V) = 2.5 × 10⁴ V/cm = 0.025 MV/cm.

Across 1 mm this is 2500 V, while a gap of 4 eV corresponds to 4 V. Nothing in the balance refers to the gap.

The drift law can be tested by letting the carrier hop at random. On a line of sites 0.5 nm apart, at 300 K and with the same l, μ and τ, a master equation for hopping and recombination gives zero net displacement at 0.024998 MV/cm, against 0.025 MV/cm from the formula.

**2. From displacements to a current law**

The algebra uses atomic units, with e = ħ = 1, so a voltage and the energy it gives to a unit charge have the same value. Numbers are in laboratory units.

Let g photons be absorbed per volume and time. Each event changes the dipole moment by l. The dipole moment per volume therefore grows at the rate gl, and this rate is a current density:

J = gl.

The carrier density n obeys dn/dt = g − n/τ, so in the steady state n = gτ. The drift current is nμE = gμτE, which defines the photoconductivity

σ_photo = gμτ.

Conduction present without light adds σ_dark. With σ = σ_dark + σ_photo, the total current density is

j = J + σE.

This law assumes that J does not depend on the field and that conduction is ohmic. There is no diffusion term because the bulk is uniform. From here on, the microscopic origin of J matters only where l appears.

**3. Charging and the open-circuit voltage**

Put like electrodes at x = 0 and x = L, with J pointing towards the right one, and leave them unconnected. Let q be the charge per area on the right electrode and −q that on the left. The field inside points from right to left:

E = −q/ε,

where ε is the static permittivity of the slab, equal to its relative value divided by 4π in atomic units. The current j delivers charge to the right electrode, so

dq/dt = J + σE = J − σq/ε.

Write u = q − εJ/σ. Then J − σq/ε = −σu/ε, and since εJ/σ is constant,

du/dt = −(σ/ε)u.

With q = 0 at the start, u begins at −εJ/σ and decays exponentially:

q(t) = (εJ/σ)[1 − exp(−σt/ε)].

At short times q ≈ Jt, since there is not yet a field to drive charge back. At long times q = εJ/σ and E = −J/σ. The potential of the right electrode relative to the left is then

V = −∫₀ᴸ E dx = JL/σ.

The electrode towards which J points is positive. If J = 0, the bulk contributes no voltage, however well it conducts.

A voltmeter also records what happens at the contacts. Call this part V_c. Where trapped charge screens the contacts, it arises in layers of fixed thickness, so it does not grow with L once the slab is much thicker than the layers. The full reading of an ideal meter is JL/σ + V_c.

**4. The length at which the gap is passed**

Leave V_c aside for the moment. The voltage exceeds the gap E_g when JL/σ > E_g, that is, when

L > L_c, with L_c = E_gσ/J.

A slab shorter than L_c gives less than the gap, so the bulk photovoltaic effect by itself does not guarantee a large voltage. If each contact is allowed an opposing voltage as large as the gap, then V_c ≥ −2E_g, and the reading is still sure to exceed E_g when L > 3L_c.

In the band picture, the electron energy falls towards the positive electrode. At L = L_c the conduction-band edge at that end is level with the valence-band edge at the other end. These states are separated by the whole length L_c, so the question is whether electrons can tunnel between them.

For a triangular barrier and an electron of free mass, let F = |E|. The decay constant at distance x is √[2(E_g − Fx)], and the barrier ends at x = E_g/F. The exponent for the probability is

2∫√[2(E_g − Fx)] dx = 2√2 · (2/3)E_g^(3/2)/F = 4√2 E_g^(3/2)/(3F).

For the example below the resulting factor is about 10⁻⁹⁵⁰⁵. The exponent varies as the square root of the mass, so a lighter carrier does not make this leakage matter.

**5. Adding dark conduction**

Insert J = gl and σ = gμτ + σ_dark into |E| = J/σ, then divide numerator and denominator by gμτ:

|E| = gl/(gμτ + σ_dark) = [l/(μτ)] / [1 + σ_dark/(gμτ)].

In strong light the last fraction vanishes and the result of section 1 returns. In weak light |E| ≈ gl/σ_dark, which is proportional to the intensity.

For intensity I, absorption coefficient α and photon energy ω, g = αI/ω. The field is half its limit when σ_photo = σ_dark, which gives

I_half = σ_dark ω/(αμτ).

**6. Slabs that are not uniform**

First let J and σ vary along x, slowly enough for diffusion to be neglected. In the steady state charge conservation makes j the same at every x, and the open circuit makes it zero. Therefore E(x) = −J(x)/σ(x), and

V = ∫₀ᴸ [J(x)/σ(x)] dx.

The pieces add like cells in series. If half the length is dark, with J = 0 there, that half adds nothing and the lit half gives its own JL/(2σ).

Now let J and σ vary with the depth z instead, as they do when light enters from the side. The electrodes are equipotentials, so try φ = Vx/L at every depth. The current density along x is then J(z) − σ(z)V/L. It does not depend on x, and there is no current along z, so charge is conserved everywhere inside. The total current through an open electrode must vanish:

∫[J(z) − σ(z)V/L] dz = 0, so V = L ∫J dz / ∫σ dz.

The layers act in parallel. Current may circulate, forward in the bright layers and back in the dim ones, closing through the electrodes. For uniform J and σ both formulas reduce to JL/σ.

**7. Where the energy goes**

A voltage of thousands of volts from photons of a few electronvolts seems to conflict with energy conservation. The missing quantity is the charge that each photon sends round the circuit.

Connect the electrodes by a wire and place a sheet of charge s per area at x. Let E₁ be the field to its left and E₂ that to its right. Gauss's law and the equal electrode potentials require

ε(E₂ − E₁) = s,
E₁x + E₂(L − x) = 0.

Put E₁ = E₂ − s/ε into the second equation. It becomes E₂L − sx/ε = 0, so E₂ = sx/(εL). The right electrode carries −εE₂ = −sx/L. When the sheet moves by l, this charge changes by −sl/L, so positive charge sl/L leaves through the wire. By superposition, a unit charge displaced by l sends the charge l/L round the circuit. The gain in voltage with length is offset by the smaller charge.

With a load at voltage V_load, set f = V_load/L. The field is −f, the current density is J − σf, and the power delivered per volume of slab is

p = (J − σf)f = Jf − σf².

Its derivative J − 2σf vanishes at f = J/(2σ), half the open-circuit field. The second derivative, −2σ, is negative, so this is the maximum:

p_max = J²/(4σ).

Dividing by g and using J = gl gives the largest output per photon:

p_max/g = (l/4)(J/σ) = l|E|/4.

This does not contain L. At open circuit the output is zero, because no current flows. The light must still supply the Joule heat σE² = J|E|, which is l|E| per photon. Energy conservation therefore requires l|E| ≤ ω; parameters that broke this condition would show that J cannot stay independent of the field.

**8. A one-millimetre cube**

Iron-doped lithium niobate suits the model because light can free electrons from iron centres. This gives one main carrier type and allows absorption at photon energies below the gap. The parameters are rough values in that regime: E_g = 4 eV, ω = 2.5 eV, I = 0.1 W/cm², α = 10 cm⁻¹ and σ_dark = 10⁻¹⁶ S/cm, with l, μ and τ from section 1. Only the product μτ enters the voltage, and only the product is meant to be in the regime of the crystal. The separate values are illustrative: μ = 0.1 cm²/Vs on sites 0.5 nm apart needs about 10¹² hops per second each way, which over the 0.2 eV barrier used in section 10 would require an attempt frequency near 2 × 10¹⁵ s⁻¹, far above lattice vibration frequencies. A hopping carrier with that barrier has a much smaller μ and needs a correspondingly longer τ.

The absorbed power is αI = 1 W/cm³. Dividing by the photon energy gives g = 2.50 × 10¹⁸ cm⁻³ s⁻¹. In laboratory units J = egl, so

J = (1 W/cm³)(5 × 10⁻⁹ cm)/(2.5 V) = 2 × 10⁻⁹ A/cm²,

σ_photo = (1 W/cm³)(2 × 10⁻¹³ cm²/V)/(2.5 V) = 8 × 10⁻¹⁴ S/cm.

The total conductivity is 8.01 × 10⁻¹⁴ S/cm, and the main results are

|E| = (2 × 10⁻⁹)/(8.01 × 10⁻¹⁴) V/cm = 0.02497 MV/cm,

V = |E|L = 2497 V, or about 2.5 kV,

L_c = (4 V)/|E| = 1602 nm, or about 1.6 µm.

The voltage is 624 times the gap voltage. At the same J and σ, a slab of length 0.9L_c would give 3.6 V and one of 1.1L_c would give 4.4 V.

Dark conduction is 1/800 of the photoconductivity, so half saturation occurs at 0.1/800 = 1.25 × 10⁻⁴ W/cm². The charge sent round the circuit per pumping event is l/L = 5 × 10⁻⁸ e. The largest output is 3.1 × 10⁻⁵ eV per photon, a fraction 1.25 × 10⁻⁵ of the photon energy.

With a relative permittivity of 30, the final electrode charge is 0.0663 µC/cm². Since q = εJ/σ, the charging time of the slab alone is ε/σ = q/J = 33 s.

**9. Reading the voltage**

The slab has cross-section A and resistance R = L/(σA) = 1.25 × 10¹⁴ Ω. A meter of resistance R_m draws the current that the slab supplies at the reading V_r:

V_r/R_m = A(J − σV_r/L) = (V − V_r)/R.

Multiplying by R and collecting V_r gives

V_r = V/(1 + R/R_m).

For R_m = 10¹⁵ Ω the reading is 2497/1.125 = 2220 V, which is 11% below the open-circuit value. If R_m is much smaller than R, the reading tends to JAR_m and no longer depends on L. Lengthening the slab therefore raises the reading in proportion only while R stays well below R_m.

**10. What the uniform model leaves out**

*Uneven absorption.* Over the depth of 1 mm the light falls by a factor e, and its mean is 0.632 of the front value. The parallel-layer formula gives 2495 V, a change below 0.1%, because J and σ_photo fall together. Quantities that depend on σ alone do change. The mean conductivity is 10⁻¹⁶ + 0.632 × 8 × 10⁻¹⁴ = 5.07 × 10⁻¹⁴ S/cm, so the resistance becomes 1.97 × 10¹⁴ Ω, the charging time 52 s and the reading of the 10¹⁵ Ω meter about 2080 V, while half saturation moves to 2.0 × 10⁻⁴ W/cm².

*Contacts.* Two opposing contact voltages of 4 V each would take away 0.32%. With a rough charged-centre density of 10¹⁷ cm⁻³, a layer about 41 nm thick holds as much charge as an electrode, but the voltage across it is only about 0.05 V. A depleted layer with 4 V across it has the thickness √[2ε(4 V)/(eN)] ≈ 360 nm, where N is the centre density. This is less than a quarter of L_c and negligible beside 1 mm. The peak field in such a layer is 2(4 V)/(360 nm) ≈ 0.22 MV/cm, as large as the rough coercive field quoted below, so a full 4 V per contact is an extreme allowance. The density 10¹⁷ cm⁻³ is a low value: if capture is limited by diffusion to attractive centres, μτ ≈ ε/(eN), and the μτ used here corresponds to nearly 10²⁰ cm⁻³. A higher density makes the layers thinner, as 1/√N, and the peak field higher, as √N.

*Trap emission.* If dark carriers escape from attractive, singly charged centres, the field lowers their barrier. With optical relative permittivity κ, the potential energy along the easy direction is −1/(κr) − Fr. It peaks where 1/(κr²) = F, at the value −2√(F/κ). For κ = 5 the lowering is 0.054 eV, which multiplies the rate of escape along this direction by about 8 at 300 K. Other directions gain less, so 8 is an upper estimate for the whole emission rate.

*Heating.* The cube absorbs the fraction 1 − 1/e = 0.632 of the light that enters it. Let it lose heat from its six faces with an exchange coefficient of 0.001 W/cm²K. This is a low value for so small a body: conduction through still air, with a conductivity of about 0.0003 W/cmK, already gives a coefficient of order 0.0003/0.1 = 0.003 W/cm²K. The rise below, which the output labels "in still air", is therefore an overestimate. With the low coefficient the steady temperature rise is

ΔT = (0.1 × 0.632)/(6 × 0.001) K ≈ 10.5 K.

An activation energy E_a multiplies a conductivity by exp{(E_a/k_B)[1/T − 1/(T + ΔT)]}. Rough values of 1 eV for dark conduction and 0.2 eV for hopping give factors of 3.7 and 1.3. The second assumes that the lifetime does not shorten to compensate. With these factors and the trap factor of 8, the voltage falls to about 1870 V, 25% below the uniform result. Most of the fall comes from the photoconductivity.

*Pyroelectric charge.* A rough coefficient of 0.008 µC/cm²K times 10.5 K gives 0.084 µC/cm², more than the photovoltaic electrode charge. With an exchange coefficient of 0.003 W/cm²K the rise is 3.5 K and the charge 0.028 µC/cm², less than half the photovoltaic value. If the heating were sudden, the pyroelectric part of the field could reach 0.032 MV/cm. Its direction is set by the polar axis and reverses on cooling, so it may add to the photovoltaic field or oppose it. The value is a bound on the pyroelectric part alone for this temperature rise; slower heating lets charge leak away meanwhile. Once the temperature is steady, the transient decays with the charging time of the slab and meter together. The cube has a parallel-plate capacitance of only 0.27 pF (the field in the surrounding air, left out in section 3, adds roughly a tenth to this and to the charging time), so a meter input of 1 pF lengthens this time from 33 s to more than two minutes. A reading taken too early can be badly wrong.

*Breakdown and switching.* The open-circuit field is 0.83 of a rough air breakdown field of 0.03 MV/cm, so a discharge along the surface could limit the voltage before the crystal does. The air value is typical of gaps of about a centimetre; a clean gap of 1 mm withstands a higher field, but a path along a surface may fail at a lower one. The open-circuit field is one eighth of a rough coercive field of 0.2 MV/cm.

**11. The model beside the real crystal**

Photovoltaic fields of roughly 0.01 to 0.1 MV/cm are typical of iron-doped lithium niobate, and the model field lies in that range. The dark conductivity is an uncertain input, since it depends strongly on doping, impurities and temperature, but at this intensity it would have to grow about 800-fold in the uniform model, or about 500-fold with uneven absorption, to halve the voltage. Of the steady corrections sized in section 10, heating moves the voltage most: together with trap emission it takes away 25% at the low heat exchange assumed there, about 10% at 0.003 W/cm²K, and only 3.5% even at the low exchange if μτ does not change with temperature. None of the steady corrections sized in section 10 brings the voltage near 4 V, but leakage can. A path along the surface or through the mount acts like the meter of section 9, and the cube supplies only JA = 2 × 10⁻¹¹ A. A leak of 1.25 × 10¹⁴ Ω halves the voltage, and one of 2 × 10¹¹ Ω, or about 8 × 10¹¹ Ω per square on the four side faces, brings it down to 4 V. The kilovolt result therefore needs clean, dry, well-insulated surfaces. With the same J and σ, a film much thinner than 1.6 µm with electrodes on its two faces would give a bulk voltage below the gap. If J lies in the plane of the film, electrodes placed further apart than L_c along J can still give more than the gap, because the spacing counts and not the thickness. At the same gap, a material with a larger σ/J would need a longer spacing. The remaining values are in the numerical output below.

Calculated quantities

```
Length, depth and width, each: 1000000 nm
Band gap: 4 eV
Photon energy: 2.5 eV
Light intensity: 0.1 W/cm2
Absorption coefficient: 10 1/cm
Displacement per photon: 0.05 nm
Mobility: 0.1 cm2/Vs
Carrier lifetime: 2e-12 s
Temperature: 300 K
Static relative permittivity: 30
Optical relative permittivity: 5
Absorbed photon rate: 2.497e+18 1/(cm3 s)
Photovoltaic current density J: 2e-09 A/cm2
Dark conductivity: 1e-16 S/cm
Photoconductivity: 8e-14 S/cm
Total conductivity: 8.01e-14 S/cm
Open-circuit field: 0.02497 MV/cm
Open-circuit voltage: 2496.9 V
Voltage divided by gap voltage: 624.2
Critical length: 1602.0 nm
Network voltage at 0.9 critical length: 3.6 V
Network voltage at 1.1 critical length: 4.4 V
Saturation field from l/(mu tau): 0.025 MV/cm
Balance field from hopping: 0.024998 MV/cm
Half-saturation intensity: 0.000125 W/cm2
Circuit charge per photon, l/L: 5e-08 e
Maximum energy output per photon: 3.121e-05 eV
Maximum power efficiency: 1.248e-05
Charging time constant: 33.16 s
Sample resistance: 1.248e+14 ohm
Meter resistance: 1e+15 ohm
Meter reading: 2219.8 V
Voltage with uneven absorption: 2495.1 V
Two gap-sized contact voltages / V: 0.003204
Rough air breakdown field: 0.03 MV/cm
Field / air breakdown: 0.832
Rough coercive field: 0.2 MV/cm
Field / coercive field: 0.125
Log10 interband tunnelling factor: -9505
Trap barrier lowering: 0.05363 eV
Trap emission factor: 7.961
Rough heat exchange coefficient: 0.001 W/cm2K
Temperature rise in still air: 10.54 K
Rough dark activation energy: 1 eV
Rough hopping activation energy: 0.2 eV
Dark conductivity heating factor: 3.715
Photoconductivity heating factor: 1.3
Voltage with heating and trap emission: 1869.7 V
Rough pyroelectric coefficient: 0.008 uC/cm2K
Pyroelectric transient bound: 0.03173 MV/cm
Photocarrier density: 4.993e+06 1/cm3
Electrode charge density: 0.06632 uC/cm2
Rough charged-centre density: 1e+17 1/cm3
Contact layer width: 41.4 nm
```
